# Locating the Chemical Potential of a Gapped Crystal in Double Precision: a program that tests the result

```python
# Intrinsic semiconductor, Fermi-Dirac occupations, two bands, 2 electrons per cell.
# Under test: mu0 = midgap + (3/4) kT ln(mv/mc) (parabolic, nondegenerate);
# n - p = 2 ni sinh((mu-mu0)/kT); with double-precision occupations,
# power-of-two weights and a sum accumulated exactly and rounded once (fsum), N(mu) comes out
# as 2 for about -eps/2 < n-p < eps (eps = 2^-52), so mu is undetermined when ni << eps, while
# dE ~ n(Ec+3kT/2) - p(Ev-3kT/2) and dF = mu(n-p) - kT(n+p) stay of order eps.
# Lattice model (Ev = 0, Ec = Eg): e_c = Eg + tc*S(k), e_v = -tv*S(k),
# S = sum_i (1 - cos k_i a), t = hbar^2/(m a^2), b = t/kT. n, p, Nc, Nv are per cell.
import math, itertools
import numpy as np, mpmath as mp
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq, bisect
from scipy.special import ive

hartree = C.physical_constants['Hartree energy in eV'][0]
hb2m = C.hbar**2/C.m_e/C.e*1e20          # eV A^2
a, mc, mv, T, M = 5.0, 0.2, 0.8, 300.0, 64
kT = C.k*T/C.e
eps = np.finfo(float).eps
tc, tv = hb2m/(mc*a*a), hb2m/(mv*a*a)
bc, bv = tc/kT, tv/kT
Nc_par, Nv_par = [2*a**3*(m*kT/(2*np.pi*hb2m))**1.5 for m in (mc, mv)]
Nc, Nv = 2*ive(0, bc)**3, 2*ive(0, bv)**3
shift_par = 0.75*kT*np.log(mv/mc)
shift_lat = 0.5*kT*np.log(Nv/Nc)
print(f"a = {a} A, mc = {mc} me, mv = {mv} me, T = {T} K, mesh {M}^3")
print(f"kT = {kT:.6f} eV, hbar^2/me = {hb2m:.5f} eV A^2, eps = {eps:.4e}")
print(f"tc = {tc:.5f} eV, tv = {tv:.5f} eV, bc = {bc:.3f}, bv = {bv:.3f}")
print(f"parabolic Nc = {Nc_par:.5e}, Nv = {Nv_par:.5e} per cell")
print(f"lattice   Nc = {Nc:.5e}, Nv = {Nv:.5e} per cell")
print(f"sqrt(Nc Nv) lattice = {np.sqrt(Nc*Nv):.5e} per cell")
print(f"(3/4) kT ln(mv/mc) = {shift_par:.6f} eV = {shift_par/hartree:.4e} Ha")

# ---- parabolic bands, radial quadrature of the full Fermi function
def carriers(m, dist):   # dist: distance from mu to the band edge
    kmax = np.sqrt(2*m*60*kT/hb2m)
    g = lambda k: k*k/(1+np.exp((hb2m*k*k/(2*m)+dist)/kT))
    return a**3/np.pi**2*quad(g, 0, kmax, epsabs=0, epsrel=1e-12, limit=200)[0]
def mu_quad(Eg):
    return brentq(lambda u: np.log(carriers(mc, Eg-u)/carriers(mv, u)), 0.05, Eg-0.05, xtol=1e-14)
assert abs(carriers(mc, 1.0)/(Nc_par*np.exp(-1.0/kT))-1) < 1e-9
assert abs(carriers(mv, 1.0)/(Nv_par*np.exp(-1.0/kT))-1) < 1e-9
mq = mu_quad(3.0)
assert abs(mq-1.5-shift_par) < 1e-10
print(f"parabolic quadrature, Eg = 3 eV: mu0 = {mq:.6f} eV")
dev = mu_quad(0.3)-0.15-shift_par
dev_f = 2**-2.5*kT*np.exp(-0.15/kT)*((mv/mc)**0.75-(mc/mv)**0.75)
assert abs(dev/dev_f-1) < 0.03     # next order is ~exp(-Eg/2kT) relative
print(f"Eg = 0.3 eV: exp(-Eg/2kT) = {np.exp(-0.15/kT):.4e}")
print(f"  Fermi correction: quadrature {dev:.4e} eV, formula {dev_f:.4e} eV")

# ---- k meshes reduced by k -> -k on each axis; weights are powers of two
def axis(m):
    j = np.arange(m//2+1)
    return 1-np.cos(2*np.pi*j/m), np.where((j == 0) | (j == m//2), 1.0, 2.0)/m
def mesh(m):
    c, w = axis(m)
    s3 = c[:, None, None]+c[None, :, None]+c[None, None, :]
    w3 = w[:, None, None]*w[None, :, None]*w[None, None, :]
    return s3.ravel(), w3.ravel()
S, W = mesh(M)
W2 = 2*np.concatenate([W, W])
assert math.fsum(W.tolist()) == 1.0
levels = lambda Eg: np.concatenate([-tv*S, Eg+tc*S])
def resid(mu, Eg):       # naive N(mu) - 2 in doubles
    return math.fsum((W2*(1/(1+np.exp((levels(Eg)-mu)/kT)))).tolist())-2.0
def n_p(mu, Eg, S=S, W=W):
    return (2*np.sum(W/(1+np.exp((Eg+tc*S-mu)/kT))), 2*np.sum(W/(1+np.exp((mu+tv*S)/kT))))
def mu_log(Eg, S=S, W=W):
    def g(u):
        n, p = n_p(u, Eg, S, W)
        return np.log(n/p)
    return brentq(g, 0.1, Eg-0.1, xtol=1e-14)
def edge(Eg, upper, delta=0.0):
    lo, hi = 0.0, Eg
    for _ in range(42):
        mid = 0.5*(lo+hi)
        r = resid(mid, Eg)
        if (r > delta) if upper else (r >= -delta): hi = mid
        else: lo = mid
    return 0.5*(lo+hi)
ni_of = lambda Eg: np.sqrt(Nc*Nv)*np.exp(-Eg/(2*kT))

Eg = 3.0
mu0 = mu_log(Eg)
assert abs(mu0-Eg/2-shift_lat) < 1e-11
nonpar = 3*kT/16*(1/bv-1/bc)
assert abs((mu0-Eg/2-shift_par)/nonpar-1) < 0.08   # next order ~1/(2 bv) relative
print(f"lattice, Eg = 3 eV, ln n = ln p: mu0 = {mu0:.6f} eV = {mu0/hartree:.6f} Ha")
print(f"  nonparabolic shift: mesh {mu0-Eg/2-shift_par:.4e} eV, first order {nonpar:.4e} eV")
mu_coarse = mu_log(Eg, *mesh(4))
assert abs(mu_coarse-Eg/2) < 1e-6
print(f"  4^3 mesh: mu0 - midgap = {mu_coarse-Eg/2:.3e} eV")
worst = 0.0
for mu in np.linspace(0.5, 2.5, 41):
    n, p = n_p(mu, Eg)
    assert abs((n-p)/(2*ni_of(Eg)*np.sinh((mu-Eg/2-shift_lat)/kT))-1) < 1e-7
    worst = max(worst, abs(resid(mu, Eg)-(n-p))/eps)
assert worst <= 2.5
print(f"largest |fl N - N| on scan of mu = {worst:.3f} eps")

# ---- window of mu with fl N = 2
Eg_star = 2*kT*np.log(np.sqrt(Nc*Nv)/eps)
print(f"onset gap ni = eps: {Eg_star:.4f} eV, exp(-Eg/2kT) = {np.exp(-Eg_star/2/kT):.3e}")
print(f"gap where exp(-Eg/2kT) = eps: {2*kT*np.log(1/eps):.4f} eV")
for G in (1.0, Eg_star, 2.0, 3.0):
    ni, m0 = ni_of(G), mu_log(G)
    lo, hi = edge(G, False), edge(G, True)
    lo_f, hi_f = m0-kT*np.arcsinh(eps/(4*ni)), m0+kT*np.arcsinh(eps/(2*ni))
    for x in (lo, hi):
        assert abs(2*ni*np.sinh((x-m0)/kT)) <= 2.5*eps
    assert abs((hi-lo)/(hi_f-lo_f)-1) < 0.05
    if G >= 2:
        assert abs(hi-hi_f) < 1e-9 and abs(hi-(G-kT*np.log(Nc/eps))) < 1e-6
        # hole occupations are themselves rounded to multiples of eps: ~1% in p
        assert abs(lo-lo_f) < 0.03*kT and abs(lo-kT*np.log(2*Nv/eps)) < 0.03*kT
    print(f"Eg = {G:.4f} eV: exp(-Eg/2kT) = {np.exp(-G/2/kT):.3e}, ni = {ni:.3e} per cell")
    print(f"  mu0 = {m0:.7f} eV, measured edges {lo:.7f}, {hi:.7f} eV")
    print(f"  formula edges {lo_f:.7f}, {hi_f:.7f} eV")
    print(f"  width measured {hi-lo:.4e} eV, formula {hi_f-lo_f:.4e} eV")
print(f"window width at Eg = 3 eV: {(hi-lo)/hartree:.5f} Ha")
delta = 1e-10
half = kT*np.arcsinh(delta/(2*ni_of(2.0)))
l2, h2, m2 = edge(2.0, False, delta), edge(2.0, True, delta), mu_log(2.0)
assert abs(h2-m2-half) < 1e-4*kT and abs(m2-l2-half) < 1e-4*kT
print(f"Eg = 2 eV, tolerance {delta:.0e}: edges {l2:.5f}, {h2:.5f} eV, half width {half:.5f} eV")

# ---- bracket dependence and energies in doubles, Eg = 3 eV
def E_F(mu):
    e = levels(Eg); x = (e-mu)/kT; y = np.exp(-np.abs(x))
    s = np.log1p(y)+np.abs(x)*y/(1+y)
    E = math.fsum((W2*e*(1/(1+np.exp(x)))).tolist())
    return E, E-kT*math.fsum((W2*s).tolist())
E0 = math.fsum((-2*W*tv*S).tolist())
assert abs(E0+6*tv) < 1e-13
ulp = np.spacing(abs(E0))
print(f"filled band E0 = {E0:.15f} eV = {E0/hartree:.8f} Ha, ulp = {ulp:.3e} eV")
roots = []
for br in ((-1.0, 3.0), (0.0, 3.0), (0.0, 4.0)):
    r = bisect(resid, *br, args=(Eg,), xtol=1e-13)
    roots.append(r)
    E, F = E_F(r)
    assert lo < r < hi and resid(r, Eg) == 0.0
    print(f"bracket {br} eV: mu = {r:.4f} eV, F = {F:.15f} eV, F - 2mu = {F-2*r:.4f} eV")
assert max(roots)-min(roots) > 0.5
for x in roots+[lo, hi]:
    E, F = E_F(x)
    assert abs(E-E0) <= 3*ulp and abs(F-E0) <= 3*ulp

# ---- the same naive sums with 50 digits
mp.mp.dps = 50
c1, w1 = axis(M)
states = []
for t in itertools.combinations_with_replacement(range(len(c1)), 3):
    w = mp.mpf(2*{1: 1, 2: 3, 3: 6}[len(set(t))]*w1[t[0]]*w1[t[1]]*w1[t[2]])
    s = float(c1[t[0]]+c1[t[1]]+c1[t[2]])
    for e in (mp.mpf(-tv*s), mp.mpf(Eg+tc*s)):
        states.append((w, e, mp.exp(e/kT)))
def resid_mp(mu):
    z = mp.exp(-mp.mpf(mu)/kT)
    return float(mp.fsum(w/(1+A*z) for w, e, A in states)-2)
mu_mp = brentq(resid_mp, 1.45, 1.6, xtol=1e-12)
assert abs(mu_mp-mu0) < 1e-10
print(f"naive N = 2 with 50 digits: mu = {mu_mp:.9f} eV; ln n = ln p: {mu0:.9f} eV")
E0_mp = mp.fsum(w*e for w, e, A in states if e <= 0)
for name, x in (("lower", lo), ("upper", hi)):
    z = mp.exp(-mp.mpf(x)/kT); E = mp.mpf(0); ent = mp.mpf(0)
    for w, e, A in states:
        y = 1+A*z; f = 1/y
        E += w*e*f
        ent += w*(mp.log(y)-(1-f)*(e-x)/kT)
    dE, dF = float(E-E0_mp), float(E-kT*ent-E0_mp)
    n, p = n_p(x, Eg)
    dE_f, dF_f = n*(Eg+1.5*kT)+p*1.5*kT, x*(n-p)-kT*(n+p)
    assert abs(dE/dE_f-1) < 0.03      # nonparabolicity, ~1/(4 bv) relative
    assert abs(dF/dF_f-1) < 1e-8
    assert abs(dE) < 2*ulp and abs(dF) < 2*ulp
    print(f"{name} edge: n = {n:.3e}, p = {p:.3e} per cell")
    print(f"  dE = {dE:.4e} eV (formula {dE_f:.4e} eV)")
    print(f"  dF = {dF:.4e} eV (formula {dF_f:.4e} eV) = {dF/hartree:.3e} Ha")
print("all good")
```

Printed output:

```
a = 5.0 A, mc = 0.2 me, mv = 0.8 me, T = 300.0 K, mesh 64^3
kT = 0.025852 eV, hbar^2/me = 7.61996 eV A^2, eps = 2.2204e-16
tc = 1.52399 eV, tv = 0.38100 eV, bc = 58.951, bv = 14.738
parabolic Nc = 2.80561e-04, Nv = 2.24449e-03 per cell
lattice   Nc = 2.82367e-04, Nv = 2.30448e-03 per cell
sqrt(Nc Nv) lattice = 8.06664e-04 per cell
(3/4) kT ln(mv/mc) = 0.026879 eV = 9.8778e-04 Ha
parabolic quadrature, Eg = 3 eV: mu0 = 1.526879 eV
Eg = 0.3 eV: exp(-Eg/2kT) = 3.0207e-03
  Fermi correction: quadrature 3.4103e-05 eV, formula 3.4165e-05 eV
lattice, Eg = 3 eV, ln n = ln p: mu0 = 1.527137 eV = 0.056121 Ha
  nonparabolic shift: mesh 2.5801e-04 eV, first order 2.4668e-04 eV
  4^3 mesh: mu0 - midgap = 3.084e-08 eV
largest |fl N - N| on scan of mu = 0.908 eps
onset gap ni = eps: 1.4953 eV, exp(-Eg/2kT) = 2.753e-13
gap where exp(-Eg/2kT) = eps: 1.8636 eV
Eg = 1.0000 eV: exp(-Eg/2kT) = 3.984e-09, ni = 3.214e-12 per cell
  mu0 = 0.5271369 eV, measured edges 0.5271364, 0.5271378 eV
  formula edges 0.5271364, 0.5271378 eV
  width measured 1.3376e-06 eV, formula 1.3395e-06 eV
Eg = 1.4953 eV: exp(-Eg/2kT) = 2.753e-13, ni = 2.220e-16 per cell
  mu0 = 0.7748039 eV, measured edges 0.7683734, 0.7872155 eV
  formula edges 0.7684064, 0.7872442 eV
  width measured 1.8842e-02 eV, formula 1.8838e-02 eV
Eg = 2.0000 eV: exp(-Eg/2kT) = 1.588e-17, ni = 1.281e-20 per cell
  mu0 = 1.0271369 eV, measured edges 0.7925438, 1.2794699 eV
  formula edges 0.7927231, 1.2794699 eV
  width measured 4.8693e-01 eV, formula 4.8675e-01 eV
Eg = 3.0000 eV: exp(-Eg/2kT) = 6.326e-26, ni = 5.103e-29 per cell
  mu0 = 1.5271369 eV, measured edges 0.7925438, 2.2794699 eV
  formula edges 0.7927231, 2.2794699 eV
  width measured 1.4869e+00 eV, formula 1.4867e+00 eV
window width at Eg = 3 eV: 0.05464 Ha
Eg = 2 eV, tolerance 1e-10: edges 0.43827, 1.61601 eV, half width 0.58887 eV
filled band E0 = -2.285989266581150 eV = -0.08400856 Ha, ulp = 4.441e-16 eV
bracket (-1.0, 3.0) eV: mu = 1.0000 eV, F = -2.285989266581150 eV, F - 2mu = -4.2860 eV
bracket (0.0, 3.0) eV: mu = 1.5000 eV, F = -2.285989266581150 eV, F - 2mu = -5.2860 eV
bracket (0.0, 4.0) eV: mu = 2.0000 eV, F = -2.285989266581150 eV, F - 2mu = -6.2860 eV
naive N = 2 with 50 digits: mu = 1.527136873 eV; ln n = ln p: 1.527136873 eV
lower edge: n = 2.329e-41, p = 1.118e-16 per cell
  dE = 4.4143e-18 eV (formula 4.3352e-18 eV)
  dF = -9.1492e-17 eV (formula -9.1492e-17 eV) = -3.362e-18 Ha
upper edge: n = 2.220e-16, p = 1.173e-41 per cell
  dE = 6.7478e-16 eV (formula 6.7474e-16 eV)
  dF = 5.0040e-16 eV (formula 5.0040e-16 eV) = 1.839e-17 Ha
all good
```
